# Double-exchange transfer integral of a Ni⁺–Ni²⁺ pair

**Problem.** One mobile carrier is shared by two sites, each with a core spin $S$. Hund coupling $J$ favours the carrier spin parallel to the core spin of the site it occupies.

(a) Reduce a Ni⁺–Ni²⁺ pair to this model.
(b) For classical core spins at angle $\theta$ and $JS\gg t$, show that the transfer integral is $t\cos(\theta/2)$.
(c) For quantum core spins, show that the factor is $(S_0+\tfrac12)/(2S+1)$, with $S_0$ the total spin.
(d) Compare the resulting levels with a Heisenberg ladder.
(e) Find the levels at finite $J$.
(f) Evaluate the levels of the Ni pair.

## (a) Premises and the reduction to holes

Ni²⁺ has the configuration $d^8$ and Ni⁺ has $d^9$, so the two ions have two holes and one hole in the $d$ shell. The model of the pair in the oxide rests on these premises:

1. The Ni–O–Ni bond lies along $z$. Each Ni keeps one localized hole in $d_{x^2-y^2}$. This is the core spin, $S=\tfrac12$.
2. The remaining hole moves between the two $d_{3z^2-r^2}$ orbitals. It is the carrier, with spin operator $\mathbf s$.
3. The two sites have equal energy. Direct exchange between the cores, spin–orbit coupling and coupling to the lattice are left out.

Let $c_{i\sigma}$ remove an electron from $d_{3z^2-r^2}$ on site $i$, and let the electron transfer be $t\sum_\sigma(c^\dagger_{1\sigma}c_{2\sigma}+\text{h.c.})$ with $t>0$. Define hole operators by $h^\dagger_{i\uparrow}=c_{i\downarrow}$ and $h^\dagger_{i\downarrow}=-c_{i\uparrow}$. Then

$$c^\dagger_{1\downarrow}c_{2\downarrow}=h_{1\uparrow}h^\dagger_{2\uparrow}=-h^\dagger_{2\uparrow}h_{1\uparrow},\qquad c^\dagger_{1\uparrow}c_{2\uparrow}=-h^\dagger_{2\downarrow}h_{1\downarrow}.$$

The hole therefore hops with amplitude $-t$ and keeps its spin. The spin operators retain their form, for instance $c^\dagger_\uparrow c_\downarrow=-h_\downarrow h^\dagger_\uparrow=h^\dagger_\uparrow h_\downarrow$. With the carrier on site $i$, the Hamiltonian is

$$H=-J\,\mathbf S_i\cdot\mathbf s\;+\;(\text{hopping with amplitude }-t),\qquad J>0,$$

with spins in units of $\hbar$. Parts (b) to (e) hold for any core spin $S\ge\tfrac12$.

The core spin to be used is that of the ion *without* the carrier. Here this is Ni⁺, with $S=\tfrac12$. Inserting the Ni²⁺ spin 1 for $S$ would allow $S_0=\tfrac52$, whereas spins 1 and $\tfrac12$ add up to at most $\tfrac32$.

## (b) Classical core spins

Let the core spins be fixed vectors $S\mathbf n_1$ and $S\mathbf n_2$ with angle $\theta$ between them, $0\le\theta\le\pi$. On site $i$ the Hund term $-JS\,\mathbf n_i\cdot\mathbf s$ has the eigenvalues $-JS/2$ (carrier spin along $\mathbf n_i$) and $+JS/2$ (opposite).

For $JS\gg t$, first-order degenerate perturbation theory keeps the lower state on each site. Take $\mathbf n_1$ along the spin quantization axis and $\mathbf n_2$ in the plane of zero azimuth. The two spinors are

$$\chi_1=\begin{pmatrix}1\\0\end{pmatrix},\qquad \chi_2=\begin{pmatrix}\cos(\theta/2)\\ \sin(\theta/2)\end{pmatrix}.$$

Hopping leaves the carrier spin unchanged, so its matrix element is $-t\,\chi_1^\dagger\chi_2=-t\cos(\theta/2)$. In the basis of these two states,

$$H_{\rm eff}=-\frac{JS}{2}+\begin{pmatrix}0&-t\cos(\theta/2)\\-t\cos(\theta/2)&0\end{pmatrix}.$$

Hence

$$\boxed{t_{\rm eff}=t\cos\frac{\theta}{2}},\qquad E_\pm=-\frac{JS}{2}\pm t\cos\frac\theta2 .$$

The lowest energy is reached at $\theta=0$: the shared carrier aligns the cores.

## (c) Quantum core spins

**Projectors.** If $\mathbf S_i$ and $\mathbf s$ couple to $j$, then $\mathbf S_i\cdot\mathbf s=\tfrac12[j(j+1)-S(S+1)-\tfrac34]$. This equals $S/2$ for $j=S+\tfrac12$ and $-(S+1)/2$ for $j=S-\tfrac12$. The operator

$$P_i=\frac{S+1+2\,\mathbf S_i\cdot\mathbf s}{2S+1}$$

has the value 1 in the first case and 0 in the second. It projects onto the low Hund state of site $i$, which has energy $-JS/2$.

**Fixed total spin.** $H$ conserves $\mathbf S_0=\mathbf S_1+\mathbf S_2+\mathbf s$, so each $S_0$ and each component $M$ can be treated separately. The possible values are $S_0=\tfrac12,\tfrac32,\dots,2S+\tfrac12$.

For $S_0\le 2S-\tfrac12$ the spin space at fixed $S_0,M$ has two dimensions, since both $j=S+\tfrac12$ and $j=S-\tfrac12$ combine with the other core to give $S_0$. Each $P_i$ then projects onto one state:

$$P_1=|a\rangle\langle a|,\qquad P_2=|b\rangle\langle b|.$$

Hopping acts as the identity on the three spins. Its matrix element between "carrier on 1 in $|a\rangle$" and "carrier on 2 in $|b\rangle$" is $-t\langle a|b\rangle$. What remains is to find $\gamma=|\langle a|b\rangle|$.

**The overlap from a sum of projectors.** Choose phases so that $\langle a|b\rangle=\gamma$. Then

$$(P_1+P_2)(|a\rangle\pm|b\rangle)=(1\pm\gamma)(|a\rangle\pm|b\rangle),$$

so $P_1+P_2$ has the eigenvalues $1\pm\gamma$. The same sum follows from the definition of $P_i$, with $\mathbf S_{12}=\mathbf S_1+\mathbf S_2$:

$$P_1+P_2=\frac{2S+2+2\,\mathbf S_{12}\cdot\mathbf s}{2S+1}.$$

This is diagonal in the quantum number $S_{12}=S_0\mp\tfrac12$:

- For $S_{12}=S_0-\tfrac12$, $2\mathbf S_{12}\cdot\mathbf s=S_{12}=S_0-\tfrac12$, and the sum is $1+\dfrac{S_0+\frac12}{2S+1}$.
- For $S_{12}=S_0+\tfrac12$, $2\mathbf S_{12}\cdot\mathbf s=-(S_{12}+1)=-S_0-\tfrac32$, and the sum is $1-\dfrac{S_0+\frac12}{2S+1}$.

Comparison with $1\pm\gamma$ gives

$$\boxed{\gamma(S_0)=\frac{S_0+\frac12}{2S+1}}$$

For the largest spin, $S_0=2S+\tfrac12$, the spin space has one dimension and all spins are parallel. Then $P_1=P_2=1$ and $\gamma=1$, which the formula also gives.

**Levels.** The $2\times2$ problem of part (b), with $\cos(\theta/2)$ replaced by $\gamma$, yields

$$E_\pm(S_0)=-\frac{JS}{2}\pm t\,\frac{S_0+\frac12}{2S+1},$$

each level being $(2S_0+1)$-fold degenerate.

**Check by counting.** With $k=S_0+\tfrac12$, the number of states is $\sum_{k=1}^{2S+1}2\cdot 2k=2(2S+1)(2S+2)$. This is the number of low Hund states: two carrier positions, times $2S+2$ states of the site with the carrier, times $2S+1$ of the other site.

**Classical limit.** Two vectors of length $S$ at angle $\theta$ have a sum of length $2S\cos(\theta/2)$. Setting $S_0=2S\cos(\theta/2)$ up to a term that stays bounded, $\gamma\to\cos(\theta/2)$ as $S\to\infty$, which is the result of part (b).

## (d) Comparison with a Heisenberg ladder

On the lower branch, neighbouring levels differ by

$$E_-(S_0-1)-E_-(S_0)=\frac{t}{2S+1},$$

independent of $S_0$. The ladder is linear in $S_0$.

A Heisenberg pair $-K\,\mathbf S_A\cdot\mathbf S_B$ with fixed spins has $E=-\tfrac K2S_0(S_0+1)+\text{const}$, so its steps are $KS_0$ and grow with $S_0$.

The Ni pair has two values of $S_0$, $\tfrac12$ and $\tfrac32$, and thus one step per branch, of size $t/2$. A Heisenberg coupling between spins 1 and $\tfrac12$ has the single step $KS_0$ with $S_0=\tfrac32$ and reproduces the lower branch if $K=t/3$. It does not produce the upper branch. For this pair the difference between the two models therefore lies in the number of levels: four against two.

## (e) Finite Hund coupling

Let $\sigma_i=2P_i-1$, so that $\sigma_i^2=1$. From the definition of $P_i$, $\mathbf S_i\cdot\mathbf s=\tfrac14[(2S+1)\sigma_i-1]$. With $\tau_x$ exchanging the two carrier positions,

$$H=\frac J4+H',\qquad H'=-\Delta\begin{pmatrix}\sigma_1&0\\0&\sigma_2\end{pmatrix}-t\,\tau_x,\qquad \Delta=\frac{J(2S+1)}{4}.$$

Squaring gives

$$H'^2=\Delta^2+t^2+\Delta t\,(\sigma_1+\sigma_2)\,\tau_x .$$

Take $S_0\le2S-\tfrac12$ and $t<\Delta$. By part (c), $\sigma_1+\sigma_2=2(P_1+P_2)-2$ has the eigenvalues $\pm2\gamma$, and it commutes with $\tau_x$. Hence $X=(\sigma_1+\sigma_2)\tau_x/(2\gamma)$ has the eigenvalues $\eta=\pm1$, each twice, and

$$H'^2=\Delta^2+t^2+2\eta\,\Delta t\gamma .$$

$H'$ commutes with $H'^2$ and so with $X$. Both $\operatorname{tr}H'$ and $\operatorname{tr}(H'X)$ vanish: $\sigma_1$, $\sigma_2$ and their sum are traceless in the two-dimensional spin space, and the remaining terms are off-diagonal in the carrier position. The trace of $H'$ within each $\eta$ space is therefore zero, and each space contains one positive and one negative root. The low levels are

$$E_\eta(S_0)=\frac J4-\sqrt{\Delta^2+t^2+2\eta\,\Delta t\gamma}.$$

Write the radicand as $(\Delta+\eta t\gamma)^2+t^2(1-\gamma^2)$ and use $\sqrt{u^2+v^2}\le u+v^2/(2u)$ for $u>0$. Since $J/4-\Delta=-JS/2$, each of these levels lies below the value of part (c) by at most

$$\delta_\eta=\frac{t^2(1-\gamma^2)}{2(\Delta+\eta t\gamma)},$$

which tends to zero as $J\to\infty$. The branch $\eta=+1$ becomes $E_-$, and $\eta=-1$ becomes $E_+$. For $S_0=2S+\tfrac12$ both $\sigma_i$ equal 1, and $E=-JS/2\mp t$ holds at any $J$.

## (f) Numerical illustration

For the model Ni⁺–Ni²⁺ pair take an assumed transfer integral $t=$ 100 meV and an assumed Hund coupling $J=$ 1.5 eV. With $S=\tfrac12$, $\Delta=J/2=$ 750 meV. The factors are $\gamma(\tfrac12)=\tfrac12$ and $\gamma(\tfrac32)=1$. Energies are counted from $-JS/2=$ −375 meV.

| $S_0$ | branch | degeneracy | strong Hund coupling, part (c) (meV) | finite $J$, part (e) (meV) |
|---|---|---|---|---|
| 3/2 | lower | 4 | -100.0 | -100.0 |
| 1/2 | lower | 2 | -50.0 | -54.7 |
| 1/2 | upper | 2 | 50.0 | 44.7 |
| 3/2 | upper | 4 | 100.0 | 100.0 |

The ground state has $S_0=\tfrac32$, with the spins of both ions parallel. The lowest excitation, to $S_0=\tfrac12$, costs $t/2=$ 50.0 meV for strong Hund coupling and 45.3 meV at the assumed $J$. The reduction of 4.67 meV respects the bound $\delta_+=$ 4.69 meV of part (e).